# Sampling Nanowire Layer Waiting Times from a Changing Nucleation Hazard

## What fixes the form of the rule

Let $h(t)$ be the nucleation hazard of a nanowire droplet: $h\,dt$ is the probability that the next layer nucleates in $dt$, given that it has not yet done so. The hazard has the dimension of inverse time. If the clock is relabelled, $h$ changes but the probability $h\,dt$ does not. The waiting-time law can therefore depend on the hazard only through the dimensionless, clock-independent quantity

$$\Lambda(t)=\int_0^t h(t')\,dt'. \tag{1}$$

With $\Lambda$ itself as the clock, the hazard is one per unit of clock. The wait is then a unit exponential number $E$, with $P(E>y)=e^{-y}$, and the physical wait solves

$$\Lambda(T)=E. \tag{2}$$

The setting discussed here is how a simulation treats the rate between droplet updates: frozen, or integrated as in (2). It belongs to kinetic growth codes. An electronic-structure calculation can supply energies for the hazard, but it does not choose the waiting times.

## Why the integrated rule is exact

Let $S(t)$ be the probability that no layer has nucleated by time $t$. Surviving a further $dt$ requires having survived so far and then no event, so $S(t+dt)=S(t)[1-h(t)\,dt]$. Hence $dS/dt=-hS$, and with $S(0)=1$,

$$S(t)=e^{-\Lambda(t)}. \tag{3}$$

Rule (2) reproduces this law. Since $\Lambda$ never decreases, the wait exceeds $t$ when $E>\Lambda(t)$, which has probability $e^{-\Lambda(t)}$. If the hazard vanishes for a while, $T$ is the first time at which $\Lambda$ reaches $E$.

"Exact" refers to this stochastic model. The droplet must follow a known path until the next event, and errors of quadrature and root finding remain. An error $\epsilon$ in $\Lambda$ shifts the wait by about $\epsilon/h(T)$. If $\Lambda(\infty)$ is finite, there is no further layer with probability $e^{-\Lambda(\infty)}$, and the code must allow that outcome.

An update may arrive at $t_u$ during a wait, for instance when a shutter moves. Given $E>\Lambda(t_u)$, the remainder obeys

$$P(E-\Lambda(t_u)>y\mid E>\Lambda(t_u))=\frac{e^{-\Lambda(t_u)-y}}{e^{-\Lambda(t_u)}}=e^{-y}. \tag{4}$$

One may thus carry over the remainder or draw a fresh $E$, provided the update was not chosen with knowledge of $E$. Take a rate of 0.5 s$^{-1}$ that becomes 2 s$^{-1}$ after 1 s. The mean wait is the integral of $S$:

$$\frac{1-e^{-0.5}}{0.5}+\frac{e^{-0.5}}{2}=1.090\ \text{s}.$$

Sampling gives 1.091 s by either method.

## Two cases with closed inversion

For a constant rate, $\Lambda=ht$ and $T=E/h$. Event counts in a fixed window are then Poisson distributed, with variance equal to the mean. The sampled ratio is 0.9995.

Now let a depleted droplet recover so that $h(t)=h_0e^{bt}$. Integration gives $\Lambda=(h_0/b)(e^{bt}-1)$. Setting this equal to $E$ and solving for the time,

$$T=\frac1b\ln\!\left(1+\frac{bE}{h_0}\right). \tag{5}$$

The mean wait is $\int_0^\infty S\,dt$. With $z=e^{bt}$ and $dt=dz/(bz)$,

$$\langle T\rangle=\frac{e^{h_0/b}}{b}\int_1^\infty\frac{e^{-(h_0/b)z}}{z}\,dz
=\frac{e^{h_0/b}}{b}E_1(h_0/b), \tag{6}$$

where $E_1$ is the exponential integral. For slow recovery, expanding (5) and using $\langle E\rangle=1$, $\langle E^2\rangle=2$ gives $\langle T\rangle\approx h_0^{-1}(1-b/h_0)$. Freezing the hazard at its starting value thus overestimates the mean by a fraction of about $b/h_0$, when that ratio is small.

In the example below, $h_0=0.517$ s$^{-1}$ and $b=0.660$ s$^{-1}$, so the ratio is 1.28 and the expansion does not apply. Equation (6) gives 1.06 s, while the frozen hazard gives $1/0.517=1.93$ s.

If the hazard falls instead, $b<0$ and $\Lambda(\infty)=h_0/|b|$. Equation (5) then holds for $E<h_0/|b|$; a larger draw means that no layer forms.

## From the droplet to the hazard

Consider self-catalysed GaAs, with arsenic dissolved in a gallium droplet. A disc nucleus of radius $\rho$ and layer height $d$ costs side energy $\gamma$ per area and gains $\Delta\mu$ per GaAs pair of volume $\Omega$:

$$\Delta G(\rho)=2\pi\rho d\gamma-\frac{\pi\rho^2d}{\Omega}\Delta\mu. \tag{7}$$

Setting the derivative to zero gives $\rho^*=\gamma\Omega/\Delta\mu$. Substitution gives the barrier and the number of pairs in the critical nucleus:

$$\Delta G^*=\frac{\pi\gamma^2d\Omega}{\Delta\mu},\qquad
i^*=\frac{\pi\rho^{*2}d}{\Omega}=\frac{\Delta G^*}{\Delta\mu}. \tag{8}$$

At fixed gallium activity, $\Delta\mu=kT_s\ln(c/c_{eq})$, where $T_s$ is the temperature and $c$ the arsenic fraction. Take quasi-steady nucleation with attachment proportional to $c$, so $h\propto c\,e^{-\Delta G^*/kT_s}$; the weaker dependence of the remaining prefactor on $\Delta\mu$ is left out. Since $d\Delta G^*/d\Delta\mu=-\Delta G^*/\Delta\mu$ and $d\Delta\mu/d\ln c=kT_s$,

$$\frac{d\ln h}{d\ln c}=1+\frac{\Delta G^*}{\Delta\mu}=1+i^*. \tag{9}$$

Measure the dissolved arsenic by the number $n$ of monolayers (ML) it could build. Each layer removes one unit, its completion being taken as instantaneous. At fixed droplet volume $n\propto c$, so near a reference stock $n_{ref}$, and to first order in $1/n_{ref}$, the logarithm of the hazard drops per layer by

$$\delta=\frac{1+i^*}{n_{ref}}. \tag{10}$$

A constant net supply $v$ in ML/s raises it at the rate $b=\delta v$. This is the recovering droplet of (5).

**Numbers.** The parameters are round, rough values for molecular beam epitaxy: 880 K, wire radius $R=50$ nm, contact angle $\beta=130^\circ$, $c=1\%$, $c_{eq}=0.1\%$, $\gamma=0.30$ J/m$^2$ and a hazard of 1 s$^{-1}$ at $c=1\%$. Then $\Delta\mu=0.0758\ln10=0.175$ eV, the barrier is 0.930 eV, and $i^*=0.930/0.175=5.3$. So small a nucleus makes continuum capillarity a crude description. The hazard is also set independently of the barrier. Together they imply a prefactor of $e^{0.930/0.0758}\approx2\times10^5$ s$^{-1}$ for the whole face, or about 4 s$^{-1}$ per pair site, which is very slow for attachment from a liquid. A faster prefactor with the same hazard would require a higher barrier, and so a larger $i^*$ and $\delta$. The numbers illustrate the method and are not a calibrated wire.

The droplet is a cap of a sphere of radius $s=R/\sin\beta$. Summing its slices,

$$V_d=\pi s^3\int_{\cos\beta}^{1}(1-x^2)\,dx=\frac{\pi s^3}{3}(1-\cos\beta)^2(2+\cos\beta), \tag{11}$$

which is $1.067\times10^6$ nm$^3$. At 51 atoms/nm$^3$ it holds $5.44\times10^7$ atoms. One layer needs $\pi R^2d/\Omega=5.68\times10^4$ pairs, with $d=0.326$ nm and $\Omega=0.0452$ nm$^3$. Therefore

$$n_{ref}=\frac{0.01\times5.44\times10^7}{5.68\times10^4}=9.58,\qquad
\delta=\frac{6.325}{9.583}=0.660.$$

In this linearized law each layer multiplies the hazard by $r=e^{-\delta}=0.517$; the full law (8) gives 0.48 for a layer that starts from $n_{ref}$. With $v=1$ ML/s, $b=0.660$ s$^{-1}$.

## What correct waits do to a long wire

During a wait $h=h_0e^{bt}=h_0+b\Lambda$, so at nucleation the hazard is $g=h_0+bE$. The next wait starts from $rg$, which gives

$$g_{m+1}=rg_m+bE_{m+1}. \tag{12}$$

After many layers the start is forgotten, and $g$ has the distribution of $b\sum_{k\ge0}r^kE_k$.

Let $t_m$ be the time of the $m$-th nucleation. By then $\ln h$ has risen by $bt_m$ and dropped $m-1$ times by $\delta$:

$$\ln g_m=\ln h_{start}+bt_m-(m-1)\delta. \tag{13}$$

For wires with equal starts, $\mathrm{Var}(t_m)=\mathrm{Var}(\ln g_m)/b^2$. Since $g_m$ settles to a steady law, the variance saturates instead of growing with $m$.

**The moments of $g$.** Let $f$ be the steady density of $g$ and $f_Y$ that of $Y=rg$. Since $g$ is distributed as $Y+bE$,

$$f(x)=\int_0^x f_Y(y)\,\frac{e^{-(x-y)/b}}{b}\,dy,\qquad b f'=f_Y-f.$$

Multiply the second relation by $x^s$ with $s>0$ and integrate. By parts, the left side is $-bs\langle g^{s-1}\rangle$; the right side is $(r^s-1)\langle g^s\rangle$. With $M(s)=\langle g^s\rangle$,

$$M(s)=\phi(s)M(s-1),\qquad \phi(s)=\frac{bs}{1-r^s},\qquad M(0)=1. \tag{14}$$

This recursion links only points one unit apart. What fills the gaps is that $\ln M$ is convex, by Hölder's inequality. For $0<s\le1$ and integer $n$, comparing slopes on either side of $n$ gives

$$\phi(n)^s\le \frac{M(n+s)}{M(n)}\le\phi(n+1)^s .$$

The bounds have a ratio tending to one. Writing $M(n+s)=M(s)\prod_{j=1}^n\phi(j+s)$ and $M(n)=\prod_{j=1}^n\phi(j)$,

$$M(s)=\lim_{n\to\infty}(bn)^s\prod_{j=1}^n\frac{j}{j+s}\,\frac{1-r^{j+s}}{1-r^j}
=b^s\Gamma(1+s)\prod_{j\ge1}\frac{1-r^{j+s}}{1-r^j}, \tag{15}$$

where Gauss's limit $n^s\prod_{j=1}^{n} j/(j+s)\to\Gamma(1+s)$ was used. The recursion extends the result to other $s>-1$. At $s=-1/2$ and $b=1$ the product is 0.7796, the same as an integral over the Laplace transform of the sum for $g$.

**The variance.** Since $M(s)=\langle e^{s\ln g}\rangle$, the second derivative of $\ln M$ at $s=0$ is $V=\mathrm{Var}(\ln g)$. The gamma function contributes $\pi^2/6$. With $q=r^{k+s}$ and $dq/ds=-\delta q$, the first derivative of $\ln(1-q)$ is $\delta q/(1-q)$ and the second is $-\delta^2q/(1-q)^2$. Thus

$$V=\frac{\pi^2}{6}-\delta^2\sum_{k\ge1}\frac{r^k}{(1-r^k)^2}. \tag{16}$$

For small $\delta$, write each summand as $1/[4\sinh^2(k\delta/2)]$ and subtract $1/(k\delta)^2$, whose sum is $\pi^2/(6\delta^2)$. The remainder $w(u)=1/[4\sinh^2(u/2)]-1/u^2$, at $u=k\delta$, is smooth and even, with $w(0)=-1/12$. Its integral is

$$\int_0^\infty w\,du=\left[-\tfrac12\coth\tfrac u2+\tfrac1u\right]_0^\infty=-\tfrac12 .$$

The Euler–Maclaurin formula gives $\sum_{k\ge1}w(k\delta)\approx-1/(2\delta)-w(0)/2=-1/(2\delta)+1/24$; odd derivatives at zero vanish, so no further power of $\delta$ appears. Hence

$$V\approx\frac\delta2-\frac{\delta^2}{24}. \tag{17}$$

Here $V=0.330-0.018=0.312$, which agrees with (16). The saturated variance is $0.312/0.660^2=0.716$ s$^2$; simulation, averaged over layers 100 to 400, gives 0.716 s$^2$. The full law (8), with its curvature in $n$, gives 0.709 s$^2$ with the same averaging, so linearizing $\ln h$ costs about 1% of the variance here. For large $\delta$ the sum in (16) vanishes and $V\to\pi^2/6$, where (17) fails.

## Evaporation and a reusable hazard table

Arsenic also leaves the droplet. If it leaves as As$_2$, the loss is proportional to $c^2$:

$$\frac{dn}{dt}=F-L\left(\frac{n}{n_{ref}}\right)^2. \tag{18}$$

Let $n_{sat}=n_{ref}\sqrt{F/L}$ and $y=n/n_{sat}$. Then $dy/dt=(F/n_{sat})(1-y^2)$, whose solution from an empty droplet is

$$n(\theta)=n_{sat}\tanh(F\theta/n_{sat}). \tag{19}$$

At fixed settings, every wait with $n<n_{sat}$ is a piece of this one path. Tabulate $\Lambda_0(\theta)=\int_0^\theta h(n(\theta'))\,d\theta'$ once. Then for each layer:

1. Find the clock value $\theta=(n_{sat}/F)\,\mathrm{artanh}(n/n_{sat})$ of the current stock.
2. Draw $E$ and solve $\Lambda_0(\theta')=\Lambda_0(\theta)+E$.
3. Record the wait $\theta'-\theta$ and set the new stock to $n(\theta')-1$.

A layer spreads only while the liquid stays supersaturated, so the last step requires $n(\theta')-1$ to exceed the equilibrium stock $n_{eq}=n_{ref}\,c_{eq}/c$, which is 0.96 here. Otherwise the layer stalls until more arsenic arrives, and instantaneous completion no longer describes it.

With $F=1.5$ and $L=0.5$ ML/s, the net supply at $n_{ref}$ is still 1 ML/s. Starting from $n_{ref}-1$, the mean time of the tenth layer is 10.15 s by inversion and 10.12 s by direct trials in small time steps. The standard deviations are 0.96 and 0.94 s, and the two cumulative distributions differ by at most 0.020.

**Why saturation is lost.** Without evaporation, the number of layers grown is the arsenic supplied minus the change in stock, so a bounded stock bounds the error. Evaporation adds a loss that depends on the history of the stock. To leading order in small fluctuations, let $x$ be the deviation of $n$ from its mean and write the layer rate as $v+bx+\xi$, where $\xi$ is white noise of strength $v$. The loss responds with $\kappa=2L/n_{ref}$, the derivative of the last term in (18). Then

$$\frac{dx}{dt}=-(\kappa+b)x-\xi. \tag{20}$$

Over a long time $x$ stays bounded, so $\int x\,dt\approx-\int\xi\,dt/(\kappa+b)$. The error in the layer count is

$$\int(bx+\xi)\,dt\approx\frac{\kappa}{\kappa+b}\int\xi\,dt .$$

Since $\int\xi\,dt$ has variance $vt$, the mean number of layers, the count variance grows per layer by

$$D=\left(\frac{\kappa}{\kappa+b}\right)^2. \tag{21}$$

A count error $\Delta m$ is a timing error of $\Delta m$ mean waits, so $D$ also measures timing variance in squared mean waits. It vanishes without evaporation and tends to the Poisson value of one for $\kappa\gg b$.

Here $\kappa=1/9.58=0.104$ s$^{-1}$ and $D=(0.10435/0.76434)^2=0.0186$. Simulation gives 0.0191, and 0.0194 for a stock eight times larger at the same $F$ and $L$. The differences of 2 and 4% from the linear result are comparable with the sampling error, so these runs do not show which stock lies closer to it. That error can be estimated. The variance is 2.5 s$^2$ at layer 100 and grows by 5.6 s$^2$ up to layer 400. For $10^4$ wires with roughly Gaussian times, the growth has a standard error of $\sqrt{2\times5.6^2+4\times2.5\times5.6}/100=0.11$ s$^2$, or about 2%.

At layer 400, the timing spread for equal starts is:

| Process | Mean waits | Times layer height |
|---|---:|---:|
| Poisson | 20.0 | 6.5 nm |
| No evaporation | 0.84 | 0.27 nm |
| Evaporation | 2.9 | 0.94 nm |

The two droplet cases share the hazard law, temperature, radius and net supply at $n_{ref}$; total supply and loss differ. With evaporation, the waits have a standard deviation of about three quarters of their mean, and neighbouring waits have a correlation of about $-0.2$: a long wait tends to be followed by a short one.

## Choosing the setting

Use the integrated hazard whenever $b/h_0$ is not small. A frozen rate with a 1% error in the mean of a single wait needs $b/h_0\lesssim0.01$.

If the code can only hold rates constant over steps $\Delta t$, carry the remainder of $E$ from step to step. For an exponentially recovering hazard the true increment of $\Lambda$ is

$$\frac{h}{b}(e^{b\Delta t}-1)\approx h\Delta t\left(1+\frac{b\Delta t}{2}\right).$$

Using the rate at the start of each step therefore underestimates the increment by a fraction of about $b\Delta t/2$. For 1% in the example, $\Delta t\approx0.02/0.660=0.03$ s.

Do not judge the setting by the mean growth rate alone. Without evaporation and with a bounded stock, conservation fixes that rate at $v$ whatever the waiting rule. The same conservation ties the layer times to the stock, so wherever a frozen rate keeps the variance of the stock bounded, the timing variance is bounded too, though at a different level. With the full law (8) this is not assured: the hazard vanishes as $c$ falls to $c_{eq}$, and a rate frozen at low stock can give an extremely long wait. Compare the distribution of waits and the size of the timing variance, not only whether it grows.

## The model beside a real wire

The modelled growth rate of 0.33 nm/s, or about 1.2 µm/h, and the chosen temperature lie in the rough range of self-catalysed GaAs epitaxy. The arsenic fractions and side energy are less certain, and $\delta$ is sensitive to them: doubling $c_{eq}$ to 0.2% raises it from 0.66 to 1.24. Several omissions can be sized:

- **Mixing.** The liquid diffusion time is about 2 µs for a diffusivity of $5\times10^{-9}$ m$^2$/s, far below the wait, which supports a uniform droplet.
- **Layer completion.** If completion takes 10 ms, an assumed value, the chance of a second nucleus at 1 s$^{-1}$ is 1%.
- **Molecular arrivals and losses.** With As$_4$ arriving and As$_2$ leaving, their shot noise gives the arsenic balance a variance of about $1.2\times10^{-4}$ per layer. In the linear theory it enters the layer count multiplied by $[b/(\kappa+b)]^2<1$, so it adds under 1% of $D$. Without evaporation $D=0$ and the arrivals alone add $4/(5.68\times10^4)=7\times10^{-5}$ per layer. That is 0.03 after 400 layers, against a saturated variance of about 0.7 in squared mean waits, so the saturation is a good description only for wires much shorter than $10^4$ layers.
- **Droplet curvature.** With a surface tension of 0.7 N/m, the pressure in the droplet raises the chemical potential of a liquid pair, of volume $2/51=0.039$ nm$^3$, by about 5 meV. A nucleus surrounded by liquid feels the same pressure, which raises the solid pair, of volume 0.045 nm$^3$, by about 6 meV. The two shifts nearly cancel in $\Delta\mu$, and the hazard at fixed $c$ changes by less than 10%. The liquid shift alone would raise it by about 40%, so this estimate does not carry over to a nucleus at the edge of the droplet, which is only partly surrounded by liquid. For a fixed shape this can be absorbed into the reference hazard and $c_{eq}$.

The assumption most exposed in a long growth is the fixed droplet. Each layer removes 0.10% of the liquid atoms as gallium. Without replenishment, 400 layers would remove about 42%. At fixed radius and arsenic fraction, the stock would shrink accordingly and $\delta$ would rise by a factor of about $1/0.58=1.7$.

Wires in an array also need not receive equal supply. Without evaporation, a 1% difference in supply displaces two wires by about 4 layers after 400, more than the 0.84 found for identical conditions. The small spread is thus a property of identical, steadily fed droplets, not a forecast for an array. The numerical output below lists the values used.

## Calculated quantities

```
temperature 880 K; radius 50 nm; contact angle 130 deg
GaAs lattice constant 0.5653 nm; layer height 0.3264 nm
pair volume 0.04516 nm^3; liquid density 51.0 atoms/nm^3
As fraction: reference 1.0 %, equilibrium 0.1 %
nucleus side energy 0.30 J/m^2; reference hazard 1.0 1/s
supply 1.5 ML/s; loss at reference 0.5 ML/s; net 1.0 ML/s
kT 0.07583 eV; supersaturation per pair 0.1746 eV
barrier 0.9298 eV = 12.261 kT; critical size 5.325 pairs
droplet volume 1.0666e+06 nm^3; liquid atoms 5.4395e+07
pairs per layer 56759; As stock 9.5835 ML
log-hazard slope, finite difference 6.3251; 1+critical size 6.3251
delta 0.65999; b 0.65999 1/s; r 0.51686
constant rate: variance/mean of counts 0.9995
recovering droplet: post-layer hazard 0.51686 1/s; max inversion error 5.3e-09 s
mean wait: formula 1.06186 s; quadrature 1.06186 s; sampled 1.0630 s
mean wait with frozen hazard 1.9348 s
survival to 1 s: small steps 0.48092; formula 0.48092
rate change: 0.5 to 2.0 1/s at 1.0 s
mean wait: exact 1.0902 s; carry 1.0913 s; redraw 1.0912 s
moment s=-1/2 (b=1): integral 0.779569; product 0.779569
V 0.311846; short form 0.311846
saturated time variance: formula 0.7159 s^2; simulated chain 0.7162 s^2
full nucleation law without evaporation: 0.7087 s^2
no evaporation: variance at layer 100 0.7323, at 400 0.6987 s^2
evaporation: variance at layer 100 2.5057, at 400 8.0990 s^2
evaporation: mean wait 0.9888 s; growth rate 0.3301 nm/s
evaporation: wait std/mean 0.7640; neighbour correlation -0.2343
kappa 0.10435 1/s; variance growth per layer, linear theory 0.01864
variance growth per layer, simulated: example 0.01907; 8x stock 0.01939
10th layer time: inversion 10.1539 s; brute force 10.1241 s
10th layer std: inversion 0.9606 s; brute force 0.9413 s
largest distance of the two distributions 0.0197
spread at layer 400, Poisson: 20.00 layers = 6.528 nm
spread at layer 400, no evaporation: 0.836 layers = 0.273 nm
spread at layer 400, evaporation: 2.878 layers = 0.939 nm
assumed: surface tension 0.7 N/m; diffusivity 5e-09 m^2/s
neglected: droplet curvature shift 5.25 meV per pair
neglected: Ga removed per layer 0.104 % of liquid atoms
neglected: molecular shot noise, variance per layer 1.23e-04
neglected: liquid diffusion time 2.30 us
neglected: second nucleus in assumed 10 ms completion 1.00 %
```
